# Energy Kept by Helium Scattered Through 90 Degrees from Nickel

## Problem

The surface of a deposited nickel film is examined with a beam of He\(^+\) ions of kinetic energy \(E_0=1000\) eV. A detector accepts the ions that leave at 90 degrees to the incident beam, measured in the laboratory. Treat each event as one elastic, non-relativistic collision of an ion of mass \(M_1=4.0021\) u with a free nickel atom at rest, of mean mass \(M_2=58.6933\) u.

What fraction of its energy does the helium keep? How much energy does the nickel atom receive, and in which direction does it move? Do the answers depend on the beam energy or on the force between the atoms?

## A tempting solution

Let \(p\) be the magnitude of the incident momentum. After a 90 degree deflection the helium has no momentum left along the beam. The nickel atom must therefore have taken up all of \(p\), and its energy is

\[
E_2=\frac{p^2}{2M_2}=\frac{M_1}{M_2}\,\frac{p^2}{2M_1}=\mu E_0,
\qquad \mu=\frac{M_1}{M_2}=0.06819 .
\]

The nickel atom receives 68.2 eV and the helium keeps

\[
\frac{E_1}{E_0}=1-\mu=0.932 .
\]

## Where it fails

Energy is conserved in this argument, and so is momentum along the beam. Momentum across the beam is not. Before the collision there is none. Afterwards the helium moves sideways with some momentum \(p'\), so the nickel atom must carry an equal sideways momentum in the opposite direction. The argument gave the nickel atom a forward momentum only.

The omission is not small. The helium is so much lighter than nickel that it keeps most of its speed, which makes \(p'\) nearly as large as \(p\). The recoil energy has therefore been underestimated by nearly a factor of two.

## Correct solution

**Momentum.** Let \(\mathbf p\) and \(\mathbf p'\) be the momenta of the helium before and after the collision. The nickel atom starts at rest, so its final momentum is

\[
\mathbf P=\mathbf p-\mathbf p' .
\]

Squaring gives \(P^2=p^2+p'^2-2\,\mathbf p\cdot\mathbf p'\). At a laboratory angle of 90 degrees the scalar product vanishes, and

\[
P^2=p^2+p'^2 .
\]

**Recoil energy.** With \(p^2=2M_1E_0\) and \(p'^2=2M_1E_1\),

\[
E_2=\frac{P^2}{2M_2}=\frac{2M_1E_0+2M_1E_1}{2M_2}=\mu(E_0+E_1).
\]

The first term is the one found above. The second is the energy of the sideways recoil.

**Energy.** The collision is elastic, so \(E_0=E_1+E_2\):

\[
E_0=E_1+\mu E_0+\mu E_1
\quad\Longrightarrow\quad
(1+\mu)E_1=(1-\mu)E_0 .
\]

Dividing by \((1+\mu)E_0\), and then multiplying numerator and denominator by \(M_2\), gives

\[
K\equiv\frac{E_1}{E_0}=\frac{1-\mu}{1+\mu}=\frac{M_2-M_1}{M_2+M_1}.
\]

**Numbers.**

\[
K=\frac{54.6913}{62.6954}=0.8723 .
\]

The helium keeps about 87 percent of its energy, which is \(E_1=872.3\) eV. The nickel atom receives \(E_2=127.7\) eV. The two parts of the recoil energy add up correctly: the forward part is \(\mu E_0=68.2\) eV and the sideways part is \(\mu E_1=0.06819\times872.3=59.5\) eV.

**Direction of the recoil.** The nickel atom has momentum \(p\) along the beam and \(p'\) across it, on the side opposite to the helium. Its angle \(\varphi\) to the beam axis obeys

\[
\tan\varphi=\frac{p'}{p}=\sqrt{\frac{E_1}{E_0}}=\sqrt K=0.934,
\qquad \varphi=43.05^\circ .
\]

**Beam energy and force.** Neither \(E_0\) nor the interaction potential appears in \(K\). The retained fraction and the recoil direction are therefore independent of both, while the energies \(E_1=KE_0\) and \(E_2=(1-K)E_0\) are proportional to the beam energy. At 90 degrees the conservation laws alone fix the energy; the force decides which impact parameter \(b\) leads to that angle. This can be seen by integrating the motion of both atoms under a screened Coulomb repulsion and searching for the \(b\) that gives 90 degrees:

- universal screening function, 1000 eV: \(b=0.01307\) nm, \(K=0.872333\);
- single exponential screening, 1000 eV: \(b=0.01182\) nm, \(K=0.872333\);
- universal screening function, 3000 eV: \(b=0.00689\) nm, \(K=0.872333\).

The impact parameter changes from case to case and the retained fraction does not. The force does affect how many ions reach the detector, and hence the height of the peak.

## Other angles and other masses

For a general laboratory angle \(\theta\) the scalar product is \(\mathbf p\cdot\mathbf p'=pp'\cos\theta=2M_1\sqrt{E_0E_1}\cos\theta\). Keeping it in the same steps gives

\[
(1+\mu)E_1=(1-\mu)E_0+2\mu\sqrt{E_0E_1}\cos\theta .
\]

With \(s=\sqrt{E_1/E_0}\), which cannot be negative, this is the quadratic equation

\[
(1+\mu)s^2-2\mu s\cos\theta-(1-\mu)=0,
\qquad
s=\frac{\mu\cos\theta\pm\sqrt{1-\mu^2\sin^2\theta}}{1+\mu}.
\]

The expression under the root follows from \(\mu^2\cos^2\theta+(1+\mu)(1-\mu)=1-\mu^2\sin^2\theta\).

*Heavier target, \(\mu<1\).* The product of the two roots, \(-(1-\mu)/(1+\mu)\), is negative, so there is one positive root at every angle. For direct backscattering, \(\theta=180^\circ\), it is \(s=(1-\mu)/(1+\mu)\). The retained fraction is then \(s^2=K^2\), where \(K\) is the 90 degree value. For helium on nickel this is \(0.8723^2=0.761\).

*Equal masses, \(\mu=1\).* The equation reduces to \(s(s-\cos\theta)=0\). The scattered energy \(E_0\cos^2\theta\) falls to zero as \(\theta\) approaches 90 degrees, in agreement with \(K=0\).

*Lighter target, \(\mu>1\).* The product of the roots is now positive, so they have the same sign. Their sum is \(2\mu\cos\theta/(1+\mu)\), and they are positive only if \(\theta<90^\circ\). They must also be real, which requires \(\sin\theta\le1/\mu=M_2/M_1\). The largest possible angle is \(\arcsin(M_2/M_1)\), or 30 degrees for a target of half the projectile's mass. At each smaller angle both roots are possible, so the angle alone no longer fixes the energy. The negative value that the formula for \(K\) would give for a lighter target signals that no 90 degree event exists.

## What moves or broadens the peak

**Inelastic loss.** If an energy \(Q\) goes into electronic excitation, the balance is \(E_0=E_1+E_2+Q\), while \(E_2=\mu(E_0+E_1)\) still holds. Hence

\[
E_1=KE_0-\frac{Q}{1+\mu}.
\]

An ion may be neutralised near the surface and ionised again in the collision, but only if the two atoms come close enough. Whether they do for helium on nickel at 1000 eV and 90 degrees is not established here, and ions that were never neutralised do not have this loss. As an illustration, a loss of \(Q=20\) eV would lower the scattered energy by \(20/1.06819=18.7\) eV and the retained fraction to 0.854.

**Scattering one layer down.** Suppose the ion enters and leaves at 45 degrees to the surface and is scattered at a depth of 0.2 nm. Each path is \(x=0.2/\cos45^\circ=0.283\) nm. For a constant stopping \(S\), the ion reaches the atom with \(E_0-Sx\) and emerges with \(K(E_0-Sx)-Sx\). The extra loss is

\[
(1+K)Sx=1.8723\times20\times0.283=10.6\ \text{eV},
\]

where \(S=20\) eV/nm is a rough value. The Lindhard–Scharff formula for electronic stopping gives about 30 eV/nm, which would raise the extra loss to about 16 eV, so this figure is only an order of magnitude.

**Detector angle.** Differentiate the general relation with respect to \(\theta\). At 90 degrees the term containing the derivative of \(\sqrt{E_0E_1}\) is multiplied by \(\cos\theta=0\), which leaves

\[
\frac{dE_1}{d\theta}=-\frac{2\mu\sqrt K}{1+\mu}E_0 .
\]

This is \(-119\) eV per radian, or \(-2.08\) eV per degree.

**Thermal motion.** Let the nickel atom have velocity \(\mathbf u\) before the collision, and let \(\mathbf q=\mathbf p-\mathbf p'\) be the momentum it gains. Its energy rises by

\[
\frac{|M_2\mathbf u+\mathbf q|^2-M_2^2u^2}{2M_2}=\frac{q^2}{2M_2}+\mathbf u\cdot\mathbf q .
\]

The added term shifts \(E_1\) by \(-\mathbf u\cdot\mathbf q/(1+\mu)\). To first order in \(u\), \(\mathbf q\) may be given its value for a target at rest, \(q^2=2M_1(E_0+E_1)\). In classical thermal equilibrium each component of \(\mathbf u\) has variance \(kT/M_2\), so the standard deviation of \(E_1\) is

\[
\sigma_T=\frac{\sqrt{2\mu(E_0+E_1)kT}}{1+\mu}.
\]

At 300 K, \(kT=0.02585\) eV and \(\sigma_T=2.4\) eV. The classical variance is slightly too small here, because 300 K is below the Debye temperature of nickel, about 450 K. Including the quantum motion in a Debye model of the bulk metal raises the width to about 2.5 eV.

**Isotopes.** Natural nickel is a mixture. Its isotopes give energies from 870.8 eV for the lightest to 882.2 eV for the heaviest, with an abundance-weighted standard deviation of 2.4 eV. Their abundance-weighted average is 872.3 eV, so the mean mass gives the average energy correctly. The maximum of the peak lies somewhat lower, because the lightest isotope is the most abundant.

**Binding of the nickel atom.** The ion moves at \(2.196\times10^5\) m/s and crosses 0.1 nm in 0.46 fs. A lattice vibration takes roughly 100 fs. The neighbouring atoms therefore have little time to act on the nickel atom during the collision, which supports treating it as free.

**Relativity.** Write \(R_1=M_1c^2\) and \(R_2=M_2c^2\). The recoiling atom has total energy \(R_2+E_0-E_1\). Its squared momentum times \(c^2\) is the sum of \(E_0^2+2R_1E_0\) and \(E_1^2+2R_1E_1\), because the two helium momenta are perpendicular. Therefore

\[
(R_2+E_0-E_1)^2=R_2^2+E_0^2+2R_1E_0+E_1^2+2R_1E_1 .
\]

Expanding the left side, cancelling the squares and dividing by 2 leaves \(R_2(E_0-E_1)-E_0E_1=R_1(E_0+E_1)\), so that

\[
E_1=E_0\,\frac{R_2-R_1}{R_2+R_1+E_0}.
\]

The additional \(E_0\) in the denominator lowers the peak by \(1.5\times10^{-5}\) eV, which is negligible here.

## Reading a measured peak

Of the effects estimated above, and with the rough inputs used there, an inelastic loss of 20 eV, if it occurs, would move the peak furthest: the retained fraction would fall from 0.872 to 0.854.

The consequence for identifying the surface atom follows from solving the formula for the target mass. Since \(1+K=2M_2/(M_1+M_2)\) and \(1-K=2M_1/(M_1+M_2)\),

\[
M_2=M_1\,\frac{1+K}{1-K}.
\]

If the peak lowered by the inelastic loss were read as an elastic one, the mass would come out as \(4.0021\times1.8536/0.1464\approx51\) u, which is close to vanadium. The faulty relation \(E_1/E_0=1-\mu\) does worse even for a purely elastic peak: it gives \(M_2=4.0021/0.1277\approx31\) u, which is close to phosphorus.

Cobalt sets a limit of another kind. At the same beam energy and angle its elastic peak lies at 872.8 eV, only about 0.5 eV above the average energy for nickel. The maximum of the nickel peak lies lower than this average because of the isotopes; with the thermal width of 2.4 eV it is about 1.6 eV below the cobalt peak. Both differences are smaller than the thermal width, and an error of less than one degree in the detector angle shifts the peak by as much. In this arrangement the peak position is a poor means of telling the two metals apart.

## Computed results

```
He+ mass M1: 4.0021 u
Ni mean mass M2: 58.6933 u
Mass ratio mu = M1/M2: 0.06819
M2 - M1: 54.6913 u
M2 + M1: 62.6954 u
Retained fraction K: 0.8723 = 87.23 percent
Incident energy E0: 1000 eV
Scattered energy E1: 872.3 eV
Recoil energy E2: 127.7 eV
Recoil angle from beam axis: 43.05 degrees
Trajectory, universal screening, 1000 eV: b = 0.01307 nm, K = 0.872333
Trajectory, exponential screening, 1000 eV: b = 0.01182 nm, K = 0.872333
Trajectory, universal screening, 3000 eV: b = 0.00689 nm, K = 0.872333
Largest lab angle if M2 = M1/2: 30.00 degrees
Ni isotope 57.935 u, share 68.08 percent: E1 = 870.8 eV
Ni isotope 59.931 u, share 26.22 percent: E1 = 874.8 eV
Ni isotope 60.931 u, share 1.14 percent: E1 = 876.7 eV
Ni isotope 61.928 u, share 3.63 percent: E1 = 878.6 eV
Ni isotope 63.928 u, share 0.93 percent: E1 = 882.2 eV
Isotope-averaged E1: 872.29 eV
Isotope standard deviation of E1: 2.41 eV
Film temperature: 300 K, kT = 0.02585 eV
Thermal standard deviation, formula: 2.41 eV
Thermal standard deviation, sampled: 2.41 eV
Change of E1 per degree of angle: -2.08 eV
Inelastic loss Q (rough input): 20 eV
Lowering of E1 by Q: 18.7 eV
E1/E0 with this Q: 0.8536
Stopping S (rough input): 20 eV/nm
Layer depth (rough input): 0.2 nm
Path in, and path out, at 45 degrees: 0.283 nm each
Extra loss, atom one layer down: 10.6 eV
Relativistic lowering of E1: 1.5e-05 eV
He+ speed: 2.196e+05 m/s
Time to cross 0.1 nm: 0.46 fs
Lattice vibration period (rough input): 100 fs
Cobalt mass: 58.9332 u
Scattered energy from cobalt: 872.8 eV
Cobalt peak minus nickel peak: 0.49 eV
```
